# Maximum Unity-Gain Responsivity of a Photodetector at 1310 and 1550 nm: test program

```python
# Result under test: a photodetector with unity gain has responsivity
#     R = eta * e * wavelength / (h * c),
# with maximum e * wavelength / (h * c) at eta = 1.
# R: photocurrent per incident optical power (A/W)
# eta: collected electron-hole pairs per incident photon
# e: elementary charge, h: Planck constant, c: speed of light
# wavelength: vacuum wavelength of the light
# Independent road: the energy absorbed per transition is found from the
# Schroedinger equation of a driven two-level system, and the circuit charge
# per pair from Poisson's equation between two plates.
import numpy as np
from scipy.constants import e, h, c, physical_constants
from scipy.linalg import solveh_banded
from scipy.optimize import minimize_scalar

hartree = physical_constants["Hartree energy"][0]
time_unit = physical_constants["atomic unit of time"][0]


def responsivity(wavelength, eta=1.0):
    return eta * e * wavelength / (h * c)


def excited_population(spacings, period, coupling=3.0e-4, steps=200):
    """Population moved by a nearly complete resonant pulse, atomic units."""
    spacings = np.atleast_1d(np.asarray(spacings, dtype=float))
    dt = period / steps
    one_period = np.tile(np.eye(2, dtype=complex), (len(spacings), 1, 1))
    for j in range(steps):
        drive = coupling * np.cos(2 * np.pi * (j + 0.5) / steps)
        half = spacings / 2
        size = np.sqrt(half**2 + drive**2)
        cosine = np.cos(size * dt)
        sine = np.sin(size * dt) / size
        step = np.empty((len(spacings), 2, 2), dtype=complex)
        step[:, 0, 0] = cosine + 1j * sine * half
        step[:, 1, 1] = cosine - 1j * sine * half
        step[:, 0, 1] = -1j * sine * drive
        step[:, 1, 0] = -1j * sine * drive
        one_period = step @ one_period
    periods = int(round(np.pi / coupling / period))
    total = np.linalg.matrix_power(one_period, periods)
    return np.abs(total[:, 1, 0])**2


def resonant_energy(wavelength):
    """Level spacing (J) that absorbs best from light of period wavelength/c."""
    period = wavelength / c / time_unit
    grid = np.linspace(0.02, 0.05, 301)
    peak = grid[np.argmax(excited_population(grid, period))]
    best = minimize_scalar(
        lambda spacing: -excited_population(spacing, period)[0],
        bounds=(peak - 2e-4, peak + 2e-4), method="bounded",
        options={"xatol": 1e-9})
    return best.x * hartree


CELLS = 20000


def plate_charge(node):
    """Charge induced on the right grounded plate by a unit charge at node."""
    bands = np.zeros((2, CELLS - 1))
    bands[0, 1:] = -1.0
    bands[1] = 2.0
    source = np.zeros(CELLS - 1)
    source[node - 1] = 1.0 / CELLS
    potential = solveh_banded(bands, source)
    return -potential[-1] * CELLS


def circuit_shares(depth):
    """Circuit charge (units of e) from electron going right, hole left."""
    start = plate_charge(int(round(depth * CELLS)))
    electron = -(plate_charge(CELLS - 1) - start)
    hole = plate_charge(1) - start
    return electron, hole


# Carriers stop one cell before the plates, hence an error of order 1/CELLS.
for depth in (0.1, 0.3, 0.5, 0.9):
    electron_share, hole_share = circuit_shares(depth)
    assert abs(electron_share - (1 - depth)) < 2 / CELLS
    assert abs(hole_share - depth) < 2 / CELLS
    assert abs(electron_share + hole_share - 1) < 3 / CELLS
example_depth = 0.3
electron_share, hole_share = circuit_shares(example_depth)
pair_charge = electron_share + hole_share

names = (1310, 1550)
waves = {n: n * 1e-9 for n in names}
photon = {n: h * c / waves[n] for n in names}
resonance = {n: resonant_energy(waves[n]) for n in names}
maximum = {n: responsivity(waves[n]) for n in names}
# Charge per absorbed energy, built without using h*c/wavelength.
independent = {n: pair_charge * e / resonance[n] for n in names}

# The finite pulse strength shifts the resonance slightly: tolerance 1e-3.
for n in names:
    assert abs(resonance[n] / photon[n] - 1) < 1e-3
    assert abs(independent[n] / maximum[n] - 1) < 1e-3
assert independent[1550] > independent[1310]
ratio = maximum[1550] / maximum[1310]
assert abs(independent[1550] / independent[1310] - 1550 / 1310) < 2e-3

# Rough germanium gap: one pair is allowed by energy, two are not.
rough_gap = 0.7
for n in names:
    assert rough_gap < resonance[n] / e < 2 * rough_gap

# Efficiency ratio below which the longer wavelength loses its advantage.
break_even = 1310 / 1550
assert abs(independent[1310] / independent[1550] - break_even) < 2e-3
common_eta = 0.80
unequal_eta = {1310: 0.90, 1550: 0.70}
assert unequal_eta[1550] / unequal_eta[1310] < break_even
assert (unequal_eta[1550] * independent[1550]
        < unequal_eta[1310] * independent[1310])

power = 1e-3
print(f"optical power: {power * 1e3:.1f} mW")
print(f"rough germanium gap (input): {rough_gap:.1f} eV")
print(f"twice the rough gap: {2 * rough_gap:.1f} eV")
for n in names:
    print(f"--- wavelength: {n} nm")
    print(f"photon energy h*c/wavelength: {photon[n] / e:.5f} eV")
    print(f"resonant level spacing: {resonance[n] / e:.5f} eV")
    print(f"photon rate: {power / photon[n]:.4e} 1/s")
    print(f"maximum responsivity: {maximum[n]:.4f} A/W")
    print(f"same, atomic units: {maximum[n] * hartree / e:.3f} e/hartree")
    print(f"independent responsivity: {independent[n]:.4f} A/W")
    print(f"maximum photocurrent: {maximum[n] * power * 1e3:.4f} mA")
    print(f"R at common eta {common_eta:.2f}: "
          f"{responsivity(waves[n], common_eta):.4f} A/W")
    print(f"R at unequal eta {unequal_eta[n]:.2f}: "
          f"{responsivity(waves[n], unequal_eta[n]):.4f} A/W")
print("--- comparison")
print(f"responsivity ratio 1550/1310: {ratio:.4f}")
print(f"photon energy difference: "
      f"{(photon[1310] - photon[1550]) / e:.5f} eV")
print(f"break-even eta(1550)/eta(1310): {break_even:.4f}")
print(f"chosen unequal eta ratio: "
      f"{unequal_eta[1550] / unequal_eta[1310]:.4f}")
print("--- circuit charge of one pair")
print(f"creation depth / layer width: {example_depth:.2f}")
print(f"electron share: {electron_share:.3f} e")
print(f"hole share: {hole_share:.3f} e")
print(f"total: {pair_charge:.3f} e")
print("verified")
```

It prints:

```
optical power: 1.0 mW
rough germanium gap (input): 0.7 eV
twice the rough gap: 1.4 eV
--- wavelength: 1310 nm
photon energy h*c/wavelength: 0.94644 eV
resonant level spacing: 0.94646 eV
photon rate: 6.5947e+15 1/s
maximum responsivity: 1.0566 A/W
same, atomic units: 28.751 e/hartree
independent responsivity: 1.0565 A/W
maximum photocurrent: 1.0566 mA
R at common eta 0.80: 0.8453 A/W
R at unequal eta 0.90: 0.9509 A/W
--- wavelength: 1550 nm
photon energy h*c/wavelength: 0.79990 eV
resonant level spacing: 0.79992 eV
photon rate: 7.8029e+15 1/s
maximum responsivity: 1.2502 A/W
same, atomic units: 34.019 e/hartree
independent responsivity: 1.2500 A/W
maximum photocurrent: 1.2502 mA
R at common eta 0.80: 1.0001 A/W
R at unequal eta 0.70: 0.8751 A/W
--- comparison
responsivity ratio 1550/1310: 1.1832
photon energy difference: 0.14655 eV
break-even eta(1550)/eta(1310): 0.8452
chosen unequal eta ratio: 0.7778
--- circuit charge of one pair
creation depth / layer width: 0.30
electron share: 0.700 e
hole share: 0.300 e
total: 1.000 e
verified
```
